Car–Parrinello equations with ultrasoft pseudopotentials

With ultrasoft pseudopotentials the orbitals are orthonormal with respect to an overlap operator S that moves with the ions. The orthonormality constraint therefore exerts a force on the ions as well as on the orbitals, and the powers delivered by these two forces cancel.

1. Premises and conventions

Ions. The ions are classical particles in a periodic cell of fixed size and shape. Ion I has position R_I. The index a runs over all Cartesian coordinates R_a of all ions, and M_a is the mass of the ion to which a belongs. A dot is a time derivative. There is no thermostat and no time-dependent external field.

Orbitals. There are N orbitals φ_i, each with the same occupation f. They are expanded in a fixed, finite, orthonormal set of plane waves, so the basis does not depend on the ionic positions. Operators are matrices in this basis. The symbol ∂_a means ∂/∂R_a at fixed expansion coefficients.

Overlap. Each ion carries projectors β_n^I and augmentation functions Q_nm^I(r), with Q_nm^I* = Q_mn^I, which translate rigidly with it. With q_nm^I = ∫Q_nm^I d³r, the overlap operator is

   S(R) = 1 + Σ_Inm q_nm^I |β_n^I⟩⟨β_m^I|.   (1)

It is Hermitian, and we assume it is positive definite. The constraint is

   O_ij ≡ ⟨φ_i|S(R)|φ_j⟩ = δ_ij.   (2)

Energy. The projector occupations w and the electron number density ρ are

   w_nm^I = f Σ_i ⟨φ_i|β_n^I⟩⟨β_m^I|φ_i⟩,
   ρ(r) = f Σ_i |φ_i(r)|² + Σ_Inm w_nm^I Q_nm^I(r).   (3)

Integration gives ∫ρ d³r = f Σ_i O_ii, so (2) fixes the electron number at fN. The energy is

   E = f Σ_i ⟨φ_i|T|φ_i⟩ + Σ_Inm D⁰_nm^I w_nm^I + ∫V_loc ρ d³r + E_Hxc[ρ] + U(R).   (4)

Here T is the kinetic energy operator, D⁰ holds constant Hermitian coefficients, V_loc is the local pseudopotential, E_Hxc is the Hartree plus exchange-correlation energy, and U is the ion–ion energy. We take E to be a smooth function of coefficients and positions, defined by (4) whether or not (2) holds.

Fictitious inertia. The orbitals are given the kinetic energy K_e = μ Σ_i ⟨φ̇_i|φ̇_i⟩, with no factor 1/2. The constant μ is positive and has the dimension energy × time². The ionic kinetic energy is K_ion = ½ Σ_a M_a Ṙ_a².

2. Derivatives of E and S

We treat each coefficient and its complex conjugate as independent variables, which is equivalent to varying the real and imaginary parts. Define V_eff = V_loc + δE_Hxc/δρ. The chain rule applied to (3) and (4) gives the orbital gradient

   |g_i⟩ ≡ ∂E/∂⟨φ_i| = f H|φ_i⟩,
   H = T + V_eff + Σ_Inm D_nm^I |β_n^I⟩⟨β_m^I|,   (5)

where D_nm^I = D⁰_nm^I + ∫V_eff Q_nm^I d³r. The integral in D arises because ρ depends on the orbitals through w as well as through |φ_i|².

The positions enter E through U, V_loc, Q and w. In that order, their contributions are

   ∂_aE = ∂_aU + ∫ρ ∂_aV_loc d³r + Σ_Inm w_nm^I ∫V_eff ∂_aQ_nm^I d³r + Σ_Inm D_nm^I ∂_a w_nm^I.   (6)

If a belongs to ion I, the product rule applied to (1) gives

   ∂_aS = Σ_nm q_nm^I ( |∂_aβ_n^I⟩⟨β_m^I| + |β_n^I⟩⟨∂_aβ_m^I| ).   (7)

Under rigid translation, the component of β_n^I on the plane wave G depends on position through the phase exp(−iG·R_I). Differentiation multiplies that component by −iG_a, where G_a is the component of G along coordinate a. This determines both ∂_aS and ∂_a w.

3. The equations of motion

The conditions (2) involve coordinates and no velocities, so they are holonomic and can be imposed with Lagrange multipliers Λ_ij(t):

   ℒ = K_e + K_ion − E + Σ_ij Λ_ij ( ⟨φ_i|S(R)|φ_j⟩ − δ_ij ).   (8)

Since O is Hermitian, (2) contains N² real conditions. We take Λ Hermitian, which supplies N² real multipliers. It also makes ℒ real, because the complex conjugate of Σ_ij Λ_ij O_ij is Σ_ij Λ_ji O_ji, the same sum.

For orbital i, the derivatives of ℒ are

   ∂ℒ/∂⟨φ̇_i| = μ|φ̇_i⟩,
   ∂ℒ/∂⟨φ_i| = −|g_i⟩ + Σ_j Λ_ij S|φ_j⟩.

The Euler–Lagrange equation sets the time derivative of the first equal to the second:

   μ|φ̈_i⟩ = −∂E/∂⟨φ_i| + Σ_j Λ_ij S|φ_j⟩.   (9)

Variation of the ket gives the adjoint of (9), because Λ and S are Hermitian.

For an ionic coordinate, ∂ℒ/∂Ṙ_a = M_a Ṙ_a. The coordinate itself appears in E and, through S, in the constraint term. Hence

   M_a R̈_a = −∂_aE + Σ_ij Λ_ij ⟨φ_i|∂_aS|φ_j⟩.   (10)

Equations (9) and (10) are the Car–Parrinello equations with position-dependent constraints. The last term of (10) is the constraint force on the ions. If all q_nm^I vanish, then S = 1 and this force vanishes too.

4. The multipliers

Let C be the matrix whose column i holds the coefficients of φ_i, and let g be the corresponding matrix of gradients. Then O = C†SC. Define the Hermitian N × N matrices

   X = Λᵀ,   A_a = C†(∂_aS)C,   B = C†S²C.

The transpose makes column i of SCX equal to Σ_j Λ_ij Sφ_j. Equations (9) and (10) become

   μC̈ = −g + SCX,
   M_a R̈_a = −∂_aE + Tr(XA_a).   (11)

With Ṡ = Σ_a Ṙ_a ∂_aS, the first time derivative of the constraint is

   Ȯ = Ċ†SC + C†SĊ + Σ_a Ṙ_a A_a = 0.   (12)

Initial data must satisfy both (2) and (12). In particular, Ċ = 0 is not an admissible start if Σ_a Ṙ_a A_a ≠ 0.

A second derivative gives

   Ö = C̈†SC + C†SC̈ + Σ_a R̈_a A_a + W = 0,

where W collects the terms without accelerations:

   W = 2Ċ†SĊ + 2Ċ†ṠC + 2C†ṠĊ + Σ_ab Ṙ_a Ṙ_b C†(∂_a∂_bS)C.

From (11), C†SC̈ = (BX − C†Sg)/μ, and C̈†SC is its adjoint. Inserting these and R̈_a, and keeping the terms in X on the left, we obtain

   (XB + BX)/μ + Σ_a A_a Tr(XA_a)/M_a = (g†SC + C†Sg)/μ + Σ_a A_a ∂_aE/M_a − W.   (13)

This is a linear equation for X. The sum over a on its left side comes from the constraint force in R̈_a, and the sum on its right side from the energy force −∂_aE.

To show that (13) has a unique solution, multiply its left side by X and take the trace. The result is

   2 Tr(XBX)/μ + Σ_a [Tr(XA_a)]²/M_a.

Each Tr(XA_a) is real, so the second term is non-negative. Tr(XBX) is the sum of the squared moduli of the entries of SCX. If it vanishes, then SCX = 0, and multiplying by C† and using (2) gives X = 0. The left side of (13) is therefore a positive definite linear map on the Hermitian matrices, and it is invertible. Its solution makes Ö = 0, so initial data that satisfy (2) and (12) continue to satisfy them.

5. The conserved energy

Define

   E_c = K_e + K_ion + E.   (14)

We differentiate the three terms separately. For K_e = μ Tr(Ċ†Ċ), the first line of (11), its adjoint and the cyclic property of the trace give

   dK_e/dt = −Tr(Ċ†g + g†Ċ) + Tr[X(Ċ†SC + C†SĊ)].

Multiplying the second line of (11) by Ṙ_a and summing gives

   dK_ion/dt = −Σ_a Ṙ_a ∂_aE + Σ_a Ṙ_a Tr(XA_a).

Since E has no explicit time dependence, the chain rule gives

   dE/dt = Tr(Ċ†g + g†Ċ) + Σ_a Ṙ_a ∂_aE.

In the sum, the terms containing g and ∂_aE cancel. What remains is the expression in (12), contracted with X:

   dE_c/dt = Tr[X(Ċ†SC + C†SĊ + Σ_a Ṙ_a A_a)] = Tr(XȮ) = 0.   (15)

Thus fictitious kinetic energy plus ionic kinetic energy plus E is conserved, for any positive μ, under the premises of section 1. The constraint delivers the power Σ_a Ṙ_a Tr(XA_a) to the ions and the opposite power to the orbitals.

Suppose the constraint force is deleted from (10) while (2) is still imposed through (9). The multipliers, now called X̃, then solve (13) without the sum over a on its left side. The last term of dK_ion/dt is missing, and (12) gives

   dE_c/dt = −Σ_a Ṙ_a Tr(X̃A_a).   (16)

6. Two consequences

Born–Oppenheimer force. At fixed positions, let C minimise E subject to (2), with minimum value E₀(R), and assume that this C is differentiable in R. Stationarity means g = SCX⁰ for a Hermitian X⁰. Writing C_a = dC/dR_a, we have

   dE₀/dR_a = ∂_aE + Tr[X⁰(C_a†SC + C†SC_a)].

Differentiating (2) along the minimum gives C_a†SC + C†SC_a = −A_a. Both E and (2) are unchanged by unitary mixing of the orbitals, so at the point considered X⁰ can be made diagonal. By (5) the orbitals then obey Hφ_i = ε_i Sφ_i, where fε_i are the diagonal entries of X⁰. Therefore

   −dE₀/dR_a = −∂_aE + f Σ_i ε_i ⟨φ_i|∂_aS|φ_i⟩.   (17)

The right side of (10), evaluated with the static multipliers, is the Born–Oppenheimer force.

Zero of energy. Adding a constant V₀ to V_loc adds fV₀ Tr O to E. Then g gains fV₀SC and ∂_aE gains fV₀ Tr A_a. Both equations (11) are restored by adding fV₀ times the unit matrix to X. The motion is unchanged, while the two force terms in (10) shift by opposite amounts. A value quoted for either term therefore refers to a stated zero of energy.

7. Illustration: a model bridge in amorphous SiO₂

We represent one Si–O–Si bridge by a one-dimensional model with assumed parameters, and all results below belong to this model. The cell has an assumed length ℓ = 0.6 nm, with silicon ions fixed at x = ±ℓ/4. An oxygen ion of mass M = 16 amu moves along x and has position R. One orbital with f = 2 is expanded in √(2/ℓ) cos kx and √(2/ℓ) sin kx, where k = 2π/ℓ, with a real coefficient vector c.

The oxygen carries one even projector, normalised in this basis, so its components are b = (cos kR, sin kR)ᵀ. We take

   S = 1 + q bbᵀ,   H = diag(−Δ, Δ) + D bbᵀ,   E = f cᵀHc.

The diagonal matrix stands for the kinetic energy and the silicon frame, and this form of H fixes the zero of energy. The assumed constants are q = 0.5, Δ = 2 eV, D = −12 eV and μ = 6 eV fs². Equations (8) to (17) apply because their derivation holds for this smooth, real E, with g = fHc.

A distorted bridge of the amorphous network is represented by an assumed offset R = 0.03 nm from the midpoint. With u = cos 2kR, the condition det(H − εS) = 0 reads

   (1 + q)ε² − (D + qΔu)ε + DΔu − Δ² = 0.

Its lower root is ε = −9.16 eV. Let c be the corresponding eigenvector with cᵀSc = 1, and let a prime denote ∂/∂R. Then A = cᵀS′c = −0.755 nm⁻¹, B = cᵀS²c = 1.50 and E′ = f cᵀH′c. The terms of (17) are

   energy term, −E′:   -36.25 eV/nm
   constraint term, fεA:   13.84 eV/nm
   sum, F₀:   -22.41 eV/nm

Differentiating the root of the quadratic directly gives −f dε/dR = -22.41 eV/nm, in agreement with the sum. The force points toward the midpoint, and the constraint term cancels 38 percent of the energy term.

Now give the oxygen an assumed velocity v = 500 m/s. The choice ċ = −(vA/2)c satisfies (12). For one real orbital, W = 2ċᵀSċ + 4vċᵀS′c + v²cᵀS″c. Since g = fεSc at this instant, (13) reduces to

   Λ − fε = −(AF₀/M + W)/(2B/μ + A²/M).

This gives Λ − fε = −0.168 meV, to be added to the static value fε = −18.3 eV. The three rates of section 5 are

   dK_e/dt:   -0.000064 meV/fs
   dK_ion/dt:   -11.203714 meV/fs
   dE/dt:   11.203777 meV/fs

They sum to zero within rounding, as (15) requires. The constraint delivers ΛAv = 6.92 meV/fs to the oxygen and removes the same power from the orbital. With the constraint force deleted from the ionic equation, (16) gives instead dE_c/dt = −6.92 meV/fs at this instant.